# Cutoff Wavelength of a Schottky Internal-Photoemission Detector: a numerical check

```python
"""
Result under test: a Schottky internal-photoemission detector at T = 0 has
the cutoff wavelength  lambda_c = h c / barrier  (no image force, no tunnelling).
barrier : metal Fermi level to semiconductor band edge at the interface (eV)
Hot holes are made by photons in the metal. They escape if their energy beyond
the barrier covers the motion parallel to the interface, whose wavevector is
conserved. e_match = hbar^2 k_metal^2 / (2 m_escape) sets the escape cone.
The cutoff is found by counting states and directions, then compared with hc/barrier.
Neglected effects (image force, tunnelling, temperature) are sized afterwards.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import minimize_scalar

q, h, hbar, c = const.e, const.h, const.hbar, const.c
k_b, m_0, eps_0 = const.k, const.m_e, const.epsilon_0
hc = h * c / q * 1e9                      # eV nm

# Inputs: the given barrier, and rough or round device parameters
barrier = 0.45                            # eV
gap = 1.12                                # eV, silicon, rough
doping_cm3 = 1e16
bending = 1.4                             # V, built-in plus reverse bias
eps_r = 11.7
mass_escape, mass_light = 0.5, 0.16       # units of m_0
k_metal = 10.0                            # 1/nm
breakdown = 0.3                           # MV/cm, silicon, rough
t_cold, t_room = 80.0, 300.0              # K


def matching_energy(k_nm):
    return (hbar * k_nm * 1e9) ** 2 / (2 * mass_escape * m_0) / q


e_match = matching_energy(k_metal)

# Explicit count: initial electron energies (Fermi level = 0) and directions
step = 1e-5
initial = -1.5 + step * (np.arange(200000) + 0.5)
n_dir = 1000000
cosines = 1 - (np.arange(n_dir) + 0.5) / n_dir
sin_squared = 1 - cosines ** 2            # ascending order


def counted_yield(photon, e_m):
    """Escaping fraction of all hot holes, half of which move to the interface."""
    allowed = (initial < 0) & (initial + photon > 0)
    hole_energy = -initial[allowed]
    escaping = np.searchsorted(sin_squared, (hole_energy - barrier) / e_m)
    return escaping.sum() / (2.0 * n_dir * hole_energy.size)


def counted_cutoff(e_m):
    """Longest wavelength (nm) with a nonzero count, by bisection."""
    short, long = 1500.0, 4000.0
    assert counted_yield(hc / short, e_m) > 0
    assert counted_yield(hc / long, e_m) == 0
    for _ in range(30):
        middle = 0.5 * (short + long)
        if counted_yield(hc / middle, e_m) > 0:
            short = middle
        else:
            long = middle
    return 0.5 * (short + long)


cutoff = hc / barrier
cutoff_count = counted_cutoff(e_match)
cutoff_other = counted_cutoff(matching_energy(1.4 * k_metal))
# Energy and angle grids blur the counted edge by about 0.15 nm
assert abs(cutoff_count - cutoff) < 0.3
assert abs(cutoff_other - cutoff) < 0.3
assert barrier < gap


def yield_law(photon):
    return (photon - barrier) ** 2 / (8 * e_match * photon)


photon_1550, photon_3000 = hc / 1550, hc / 3000
yield_1550 = counted_yield(photon_1550, e_match)
yield_3000 = counted_yield(photon_3000, e_match)
# The law keeps the leading order of a narrow escape cone
assert abs(yield_law(photon_1550) / yield_1550 - 1) < 0.02
assert yield_3000 == 0
photons = np.linspace(0.50, 0.70, 21)
roots = np.array([np.sqrt(counted_yield(p, e_match) * p) for p in photons])
slope, offset = np.polyfit(photons, roots, 1)
intercept = -offset / slope
assert abs(intercept - barrier) < 1e-3

# Sensitivity of the counted edge: move the barrier and count again
sensitivity = -cutoff / barrier / 1000    # nm per meV
saved_barrier = barrier
barrier = saved_barrier + 0.005
edge_high = counted_cutoff(e_match)
barrier = saved_barrier - 0.005
edge_low = counted_cutoff(e_match)
barrier = saved_barrier
assert abs((edge_high - edge_low) / 10 / sensitivity - 1) < 0.01

# Interface field of the depletion layer
eps_s = eps_r * eps_0
density = doping_cm3 * 1e6
field = np.sqrt(2 * q * density * bending / eps_s)       # V/m
width = eps_s * field / (q * density)
drop = quad(lambda x: field - q * density * x / eps_s, 0, width)[0]
assert abs(drop / bending - 1) < 1e-8
assert field / 1e8 < breakdown

# Image-force lowering, checked by finding the top of the barrier
lowering = np.sqrt(q * field / (4 * np.pi * eps_s))      # V, same number in eV
top = minimize_scalar(
    lambda x: field * x * 1e-9 + q / (16 * np.pi * eps_s * x * 1e-9),
    bounds=(0.1, 50), method="bounded", options={"xatol": 1e-8})
assert abs(top.fun / lowering - 1) < 1e-6
assert top.x * 1e-9 < 0.02 * width        # field nearly uniform up to the top
cutoff_image = hc / (barrier - lowering)

# Tunnelling depth below a triangular top where WKB transmission is 1/e
mass_t = mass_light * m_0
depth_j = (3 * hbar * q * field / (4 * np.sqrt(2 * mass_t))) ** (2 / 3)
depth = depth_j / q
exit_nm = depth / field * 1e9
action = quad(lambda x: 2e-9 / hbar * np.sqrt(
    2 * mass_t * q * max(depth - field * x * 1e-9, 0.0)), 0, exit_nm)[0]
assert abs(action - 1) < 1e-5

# Thermal response at photon energy = barrier, as an equivalent excess energy
kt_cold, kt_room = k_b * t_cold / q, k_b * t_room / q


def equivalent_excess(kt):
    return np.pi * kt / np.sqrt(6)


for kt in (kt_cold, kt_room):
    # holes of energy barrier + x need an empty final state at -x
    thermal = quad(lambda x: x * (1 - 1 / (np.exp(-x / kt) + 1)), 0, 35 * kt)[0]
    cold_signal = quad(lambda x: x, 0, equivalent_excess(kt))[0]
    assert abs(thermal / cold_signal - 1) < 1e-6

# Thermionic dark current, checked by a sum over carrier states
richardson = 4 * np.pi * q * mass_escape * m_0 * k_b ** 2 / h ** 3


def dark_current(temperature):            # A/cm2
    kt = k_b * temperature / q
    return richardson * temperature ** 2 * np.exp(-barrier / kt) / 1e4


occupied = dblquad(
    lambda a, b: 1 / (np.exp(a + b + barrier / kt_room) + 1),
    0, 35, 0, 35, epsabs=1e-16, epsrel=1e-8)[0]
prefactor = 2 * q / (2 * np.pi) ** 3 * 2 * np.pi * mass_escape * m_0 / hbar ** 3
dark_sum = prefactor * (k_b * t_room) ** 2 * occupied / 1e4
assert abs(dark_sum / dark_current(t_room) - 1) < 1e-5

print(f"Barrier: {barrier:.2f} eV")
print(f"h c: {hc:.2f} eV nm")
print(f"Cutoff wavelength hc/barrier: {cutoff:.1f} nm")
print(f"Cutoff wavelength: {cutoff / 1000:.3f} um")
print(f"Cutoff frequency: {c / (cutoff * 1e-9) / 1e12:.1f} THz")
print(f"Cutoff from state count: {cutoff_count:.1f} nm")
print(f"Same, metal wavevector x 1.4: {cutoff_other:.1f} nm")
print(f"Sensitivity of cutoff: {sensitivity:.2f} nm/meV")
print(f"Silicon gap (rough input): {gap:.2f} eV")
print(f"Silicon absorption edge hc/gap: {hc / gap:.0f} nm")
print(f"Metal wavevector (input): {k_metal:.0f} 1/nm")
print(f"Escape mass (rough input): {mass_escape:.2f} m0")
print(f"Matching energy E_m: {e_match:.2f} eV")
print(f"Photon energy at 1550 nm: {photon_1550:.4f} eV")
print(f"Counted yield at 1550 nm: {100 * yield_1550:.3f} percent")
print(f"Yield law at 1550 nm: {100 * yield_law(photon_1550):.3f} percent")
print(f"Photon energy at 3000 nm: {photon_3000:.4f} eV")
print(f"Counted yield at 3000 nm: {100 * yield_3000:.3f} percent")
print(f"Intercept of sqrt(Y h nu) plot: {intercept:.4f} eV")
print(f"Doping (input): {doping_cm3:.0e} cm^-3")
print(f"Band bending (input): {bending:.1f} V")
print(f"Relative permittivity (input): {eps_r:.1f}")
print(f"Depletion width: {width * 1e9:.0f} nm")
print(f"Interface field: {field / 1e8:.4f} MV/cm")
print(f"Breakdown field (rough input): {breakdown:.1f} MV/cm")
print(f"Image-force lowering: {1000 * lowering:.1f} meV")
print(f"Distance of barrier top from metal: {top.x:.2f} nm")
print(f"Cutoff with image force: {cutoff_image:.0f} nm")
print(f"Shift by image force: {cutoff_image - cutoff:.0f} nm")
print(f"Light-hole mass (rough input): {mass_light:.2f} m0")
print(f"Tunnelling depth at 1/e: {1000 * depth:.1f} meV")
print(f"Cutoff shift by that depth, image force left out: {hc / (barrier - depth) - cutoff:.0f} nm")
for temperature, kt in ((t_cold, kt_cold), (t_room, kt_room)):
    print(f"kT at {temperature:.0f} K: {1000 * kt:.2f} meV")
    print(f"Equivalent excess at {temperature:.0f} K: "
          f"{1000 * equivalent_excess(kt):.1f} meV")
    print(f"Thermionic dark current, image force left out, at {temperature:.0f} K: "
          f"{dark_current(temperature):.1e} A/cm2")
print("verified")
```

Running it gives:

```
Barrier: 0.45 eV
h c: 1239.84 eV nm
Cutoff wavelength hc/barrier: 2755.2 nm
Cutoff wavelength: 2.755 um
Cutoff frequency: 108.8 THz
Cutoff from state count: 2755.1 nm
Same, metal wavevector x 1.4: 2755.1 nm
Sensitivity of cutoff: -6.12 nm/meV
Silicon gap (rough input): 1.12 eV
Silicon absorption edge hc/gap: 1107 nm
Metal wavevector (input): 10 1/nm
Escape mass (rough input): 0.50 m0
Matching energy E_m: 7.62 eV
Photon energy at 1550 nm: 0.7999 eV
Counted yield at 1550 nm: 0.253 percent
Yield law at 1550 nm: 0.251 percent
Photon energy at 3000 nm: 0.4133 eV
Counted yield at 3000 nm: 0.000 percent
Intercept of sqrt(Y h nu) plot: 0.4502 eV
Doping (input): 1e+16 cm^-3
Band bending (input): 1.4 V
Relative permittivity (input): 11.7
Depletion width: 425 nm
Interface field: 0.0658 MV/cm
Breakdown field (rough input): 0.3 MV/cm
Image-force lowering: 28.5 meV
Distance of barrier top from metal: 2.16 nm
Cutoff with image force: 2941 nm
Shift by image force: 186 nm
Light-hole mass (rough input): 0.16 m0
Tunnelling depth at 1/e: 18.0 meV
Cutoff shift by that depth, image force left out: 115 nm
kT at 80 K: 6.89 meV
Equivalent excess at 80 K: 8.8 meV
Thermionic dark current, image force left out, at 80 K: 1.7e-23 A/cm2
kT at 300 K: 25.85 meV
Equivalent excess at 300 K: 33.2 meV
Thermionic dark current, image force left out, at 300 K: 1.5e-01 A/cm2
verified
```
